# Why the ALDA kernel head cannot bind excitons in solids: a numerical check

```python
"""
Result under test: in the optical limit q -> 0 of an insulator, the finite head
and wings of the ALDA kernel drop out of the macroscopic dielectric function
eps_M; its body acts through local fields. A kernel head -alpha/q^2 survives:
    eps_M = 1 + 4 pi A / (1 - alpha A),   A = (eps_b - 1)/(4 pi),
where eps_b is the dielectric function without that head. A bound exciton
appears where alpha A(omega) = 1 below the direct gap.
chi0: independent-particle density response; G: reciprocal lattice vector;
head: G=G'=0; wings: one of G,G' zero; body: both nonzero.
Model: simple cubic lattice of Gaussian wells, two electrons per cell.
The ALDA body figures are not converged with 27 response G vectors: with about
250, the body's effect on the static eps_M is half as large, and the enlargement
needed to bind by 0.5 eV is about 2.8.
Atomic units inside, eV and angstrom in the output.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from pyscf.dft import libxc

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
lattice = 4.0 / BOHR
well_depth = 30.0 / HARTREE
well_width = 1.0 / BOHR
margin = 0.5 / HARTREE
volume = lattice**3
b = 2 * np.pi / lattice


def sphere(limit):
    vectors = [n for n in itertools.product(range(-3, 4), repeat=3)
               if sum(i * i for i in n) <= limit]
    return np.array(sorted(vectors, key=lambda n: (sum(i * i for i in n), n)))


basis = sphere(6)
response = sphere(3)
n_basis, n_resp = len(basis), len(response)
position = {tuple(n): i for i, n in enumerate(basis)}
resp_position = {tuple(n): i for i, n in enumerate(response)}
plus, minus = resp_position[(1, 0, 0)], resp_position[(-1, 0, 0)]
difference = basis[:, None, :] - basis[None, :, :]
potential = (-well_depth * (2 * np.pi)**1.5 * well_width**3 / volume
             * np.exp(-0.5 * (b * well_width)**2 * (difference**2).sum(-1)))
shift_maps = []
for g in response:
    links = [(i, position[tuple(n + g)]) for i, n in enumerate(basis)
             if tuple(n + g) in position]
    shift_maps.append(np.array(links).T)


def mesh(n):
    axis = (np.arange(n) + 0.5) / n - 0.5
    return np.array(list(itertools.product(axis, repeat=3)))


def states(k, extra=0.0):
    h = np.repeat((potential + extra)[None], len(k), axis=0)
    kinetic = 0.5 * b**2 * ((k[:, None, :] + basis[None])**2).sum(-1)
    diagonal = np.arange(n_basis)
    h[:, diagonal, diagonal] += kinetic
    return np.linalg.eigh(h)


def transitions(k, q_fraction, n_cond=n_basis - 1):
    """Pair energies and densities; the centred mesh keeps time reversal."""
    half = np.array([q_fraction / 2, 0.0, 0.0])
    e_low, c_low = states(k - half)
    e_up, c_up = states(k + half)
    energy = e_up[:, 1:n_cond + 1] - e_low[:, :1]
    rho = np.empty((n_resp, len(k), n_cond))
    for i, (src, dst) in enumerate(shift_maps):
        left = c_low[:, src, 0][:, None, :]
        rho[i] = np.matmul(left, c_up[:, dst, 1:n_cond + 1])[:, 0, :]
    return energy.ravel(), rho.reshape(n_resp, -1), 4 / (volume * len(k))


def chi0(pairs, omega):
    energy, rho, factor = pairs
    return factor * (rho * (energy / (omega**2 - energy**2))) @ rho.T


def local_fields(q_fraction):
    vectors = response + np.array([q_fraction, 0.0, 0.0])
    coulomb = 4 * np.pi / (b**2 * (vectors**2).sum(1))
    coulomb[0] = 0.0
    return np.diag(coulomb)


def eps_macro(chi, kernel, q_fraction):
    dressed = np.linalg.solve(np.eye(n_resp) - chi @ kernel, chi)
    return 1 - 4 * np.pi / (q_fraction * b)**2 * dressed[0, 0]


def head_kernel(value):
    kernel = np.zeros((n_resp, n_resp))
    kernel[0, 0] = value
    return kernel


def excitation_energies(pairs, kernel):
    energy, rho, factor = pairs
    r = np.sqrt(factor * energy) * rho
    squared = np.linalg.eigvalsh(np.diag(energy**2) + r.T @ kernel @ r)
    assert squared[0] > 0
    return np.sqrt(squared)


def largest_eigenvalue(chi, kernel):
    return np.linalg.eigvals(chi @ kernel).real.max()


# Bands, gap and density
k_main = mesh(6)
wedge = np.array([(x, y, z) for x in range(9) for y in range(x + 1)
                  for z in range(y + 1)]) / 16
e_wedge = states(wedge)[0]
direct = e_wedge[:, 1] - e_wedge[:, 0]
gap, gap_k = direct.min(), wedge[direct.argmin()]
fundamental = e_wedge[:, 1].min() - e_wedge[:, 0].max()
edge = gap - margin
e_main, c_main = states(k_main)
assert fundamental > 0
assert (e_main[:, 1] - e_main[:, 0]).min() > gap - 0.01 / HARTREE

points = 16
boxes = np.zeros((len(k_main), points, points, points))
boxes[:, basis[:, 0], basis[:, 1], basis[:, 2]] = c_main[:, :, 0]
waves = np.fft.ifftn(boxes, axes=(1, 2, 3)) * points**3
density = 2 / volume * (np.abs(waves)**2).mean(axis=0)
assert abs(density.mean() * volume - 2) < 1e-10


def xc_derivatives(n):
    _, v, f, _ = libxc.eval_xc("LDA_X,LDA_C_PW", n, spin=0, deriv=2)
    return np.asarray(v[0]).ravel(), np.asarray(f[0]).ravel()


flat = density.ravel()
f_local = xc_derivatives(flat)[1]
step = 1e-4
f_numeric = (xc_derivatives(flat * (1 + step))[0]
             - xc_derivatives(flat * (1 - step))[0]) / (2 * step * flat)
assert np.allclose(f_local, f_numeric, rtol=1e-5)
f_fourier = np.fft.fftn(f_local.reshape(density.shape)).real / points**3
d = response[:, None, :] - response[None, :, :]
alda = f_fourier[d[..., 0], d[..., 1], d[..., 2]]
alda_body = alda.copy()
alda_body[0, :] = 0
alda_body[:, 0] = 0

# chi0 from the sum over states against the response to an applied potential
k_small = mesh(4)
applied = ((difference == [1, 0, 0]).all(-1)
           | (difference == [-1, 0, 0]).all(-1)).astype(float)


def density_component(strength):
    c = states(k_small, strength * applied)[1][:, :, 0]
    src, dst = shift_maps[plus]
    return 2 / volume * (c[:, src] * c[:, dst]).sum(1).mean()


field = 2e-4
response_numeric = (density_component(field) - density_component(-field)) / (2 * field)
chi_zero = chi0(transitions(k_small, 0.0), 0.0)
response_sum = chi_zero[plus, plus] + chi_zero[plus, minus]
assert abs(response_numeric / response_sum - 1) < 1e-4

# Powers of q and their effect on eps_M
q_list = [0.04, 0.02, 0.01]
rows = []
for q in q_list:
    pairs = transitions(k_main, q)
    chi = chi0(pairs, 0.0)
    lf = local_fields(q)
    rpa = eps_macro(chi, lf, q)
    full = eps_macro(chi, lf + alda, q)
    body = eps_macro(chi, lf + alda_body, q)
    weak_head = eps_macro(chi, lf + head_kernel(-1 / (q * b)), q) - rpa
    wing_kernel = np.zeros_like(alda)
    wing_kernel[0, plus] = wing_kernel[plus, 0] = 1 / (q * b)
    wing_kernel[0, minus] = wing_kernel[minus, 0] = -1 / (q * b)
    singular_wing = eps_macro(chi, lf + wing_kernel, q) - rpa
    rows.append([chi[0, 0], chi[0, plus], alda[0, 0] * chi[0, 0],
                 rpa, full, full - body, body - rpa, weak_head, singular_wing])
rows = np.array(rows)
ratio = rows[1] / rows[2]
assert abs(ratio[0] - 4) < 0.02
assert abs(ratio[1] - 2) < 0.1
assert abs(ratio[5] - 4) < 0.2
assert abs(ratio[6] - 1) < 0.02
assert abs(rows[2, 6]) > 10 * abs(rows[2, 5])
assert abs(ratio[7] - 2) < 0.1
assert abs(ratio[8] - 1) < 0.05

# Head of chi0 from momentum matrix elements
momentum = b * (k_main[:, None, 0] + basis[None, :, 0])
p = np.matmul((c_main[:, :, 0] * momentum)[:, None, :], c_main[:, :, 1:])[:, 0]
e_pair = e_main[:, 1:] - e_main[:, :1]
head_kp = -4 / (volume * len(k_main)) * (p**2 / e_pair**3).sum()
head_q = rows[2, 0] / (q_list[2] * b)**2
assert abs(head_q / head_kp - 1) < 2e-3

# Singular head: window of alpha and change of eps_M
q = q_list[-1]
chi_static, chi_edge = chi, chi0(pairs, edge)
eps_static, eps_edge = rpa, eps_macro(chi_edge, lf, q)
alpha_low = 4 * np.pi / (eps_edge - 1)
alpha_high = 4 * np.pi / (eps_static - 1)
assert 0 < alpha_low < alpha_high
alpha = 0.5 * (alpha_low + alpha_high)
singular = head_kernel(-alpha / (q * b)**2)
eps_singular = eps_macro(chi_static, lf + singular, q)
eps_formula = 1 + (eps_static - 1) / (1 - alpha * (eps_static - 1) / (4 * np.pi))
assert abs(eps_singular / eps_formula - 1) < 1e-8


def bound_energy(pair_set):
    def condition(w):
        return 1 - alpha * (eps_macro(chi0(pair_set, w), lf, q) - 1) / (4 * np.pi)
    return brentq(condition, 0.0, gap, xtol=1e-12)


pole = bound_energy(pairs)

# ALDA binding criterion and the enlargement that would bind
alda_eigenvalue = largest_eigenvalue(chi_edge, lf + alda)
assert alda_eigenvalue < 1


def binding_factor(chi_matrix):
    return brentq(lambda s: largest_eigenvalue(chi_matrix, lf + s * alda) - 1,
                  1.0, 1000.0)


factor_alda = binding_factor(chi_edge)

# Full diagonalization in the space of transitions on a smaller set
small = transitions(k_small, q, 24)
pole_small = bound_energy(small)
spectrum = excitation_energies(small, lf + singular)
assert abs(spectrum[0] - pole_small) < 1e-7
number_bound = int((spectrum < gap).sum())
assert number_bound == 1
weak = excitation_energies(small, lf + head_kernel(-0.5 * alpha_low / (q * b)**2))
assert weak[0] > edge
factor_small = binding_factor(chi0(small, edge))
scaled = excitation_energies(small, lf + factor_small * alda)
assert abs(scaled[0] - edge) < 1e-7

# Denser k mesh
dense = transitions(mesh(8), q)
eps_static_dense = eps_macro(chi0(dense, 0.0), lf, q)
eps_edge_dense = eps_macro(chi0(dense, edge), lf, q)
assert abs((eps_static_dense - 1) / (eps_static - 1) - 1) < 0.01
assert abs((eps_edge_dense - 1) / (eps_edge - 1) - 1) < 0.05

kernel_unit = HARTREE * BOHR**3
print(f"lattice constant: {lattice * BOHR:.2f} angstrom")
print(f"well depth: {well_depth * HARTREE:.1f} eV")
print(f"well width (Gaussian sigma): {well_width * BOHR:.2f} angstrom")
print(f"plane waves: {n_basis}, response G vectors: {n_resp}")
print(f"k points, main mesh: {len(k_main)}")
print(f"fundamental gap: {fundamental * HARTREE:.3f} eV")
print(f"smallest direct gap: {gap * HARTREE:.3f} eV")
print("its k point (units 2pi/a):", *[f"{x:.4f}" for x in gap_k])
print(f"density min, max: {density.min() / BOHR**3:.5f}, "
      f"{density.max() / BOHR**3:.5f} angstrom^-3")
print(f"ALDA kernel head: {alda[0, 0] * kernel_unit:.2f} eV angstrom^3")
print("static response at three q:")
for qf, row in zip(q_list, rows):
    print(f" q = {qf * b / BOHR:.5f} angstrom^-1")
    print(f"  chi0 head: {row[0] / kernel_unit:.4e} eV^-1 angstrom^-3")
    print(f"  chi0 wing (100): {row[1] / kernel_unit:.4e} eV^-1 angstrom^-3")
    print(f"  ALDA head times chi0 head: {row[2]:.4e}")
    print(f"  eps_M change, ALDA head and wings: {row[5]:.4e}")
    print(f"  eps_M change, ALDA body: {row[6]:.4e}")
    print(f"  eps_M change, test head -1/q (a.u.): {row[7]:.4e}")
    print(f"  eps_M change, test wings 1/q (a.u.): {row[8]:.4e}")
print(f"static eps_M, RPA with local fields: {eps_static:.4f}")
print(f"static eps_M, ALDA: {rows[2, 4]:.4f}")
print(f"test energy, 0.5 eV below direct gap: {edge * HARTREE:.3f} eV")
print(f"eps_M at test energy, RPA: {eps_edge:.4f}")
print(f"eps_M at test energy, ALDA: {eps_macro(chi_edge, lf + alda, q):.4f}")
print(f"denser mesh, RPA eps_M static: {eps_static_dense:.4f}")
print(f"denser mesh, RPA eps_M at test energy: {eps_edge_dense:.4f}")
print(f"alpha needed to bind by 0.5 eV: {alpha_low:.3f} a.u.")
print(f"alpha where static eps_M diverges: {alpha_high:.3f} a.u.")
print(f"alpha used (midpoint): {alpha:.3f} a.u.")
print(f"alpha used: {alpha * HARTREE * BOHR:.1f} eV angstrom")
print(f"static eps_M with -alpha/q^2: {eps_singular:.4f}")
print(f"bound exciton energy, main mesh: {pole * HARTREE:.3f} eV")
print(f"binding energy, main mesh: {(gap - pole) * HARTREE:.3f} eV")
print(f"small set, pole from alpha A = 1: {pole_small * HARTREE:.5f} eV")
print(f"small set, pole from diagonalization: {spectrum[0] * HARTREE:.5f} eV")
print(f"small set, states below direct gap: {number_bound}")
print(f"small set, lowest state at half needed alpha: {weak[0] * HARTREE:.3f} eV")
print(f"ALDA largest eigenvalue at test energy (binds at 1): {alda_eigenvalue:.4f}")
print(f"ALDA enlargement needed to bind by 0.5 eV: {factor_alda:.2f}")
print("checks complete")
```

Output:

```
lattice constant: 4.00 angstrom
well depth: 30.0 eV
well width (Gaussian sigma): 1.00 angstrom
plane waves: 81, response G vectors: 27
k points, main mesh: 216
fundamental gap: 6.084 eV
smallest direct gap: 6.926 eV
its k point (units 2pi/a): 0.5000 0.0000 0.0000
density min, max: 0.00011, 0.55805 angstrom^-3
ALDA kernel head: -310.66 eV angstrom^3
static response at three q:
 q = 0.06283 angstrom^-1
  chi0 head: -1.2562e-05 eV^-1 angstrom^-3
  chi0 wing (100): -1.5890e-04 eV^-1 angstrom^-3
  ALDA head times chi0 head: 3.9026e-03
  eps_M change, ALDA head and wings: -1.3457e-03
  eps_M change, ALDA body: 1.8168e-01
  eps_M change, test head -1/q (a.u.): 4.1155e-04
  eps_M change, test wings 1/q (a.u.): -1.7677e-02
 q = 0.03142 angstrom^-1
  chi0 head: -3.1456e-06 eV^-1 angstrom^-3
  chi0 wing (100): -7.9196e-05 eV^-1 angstrom^-3
  ALDA head times chi0 head: 9.7722e-04
  eps_M change, ALDA head and wings: -3.3717e-04
  eps_M change, ALDA body: 1.8111e-01
  eps_M change, test head -1/q (a.u.): 2.0650e-04
  eps_M change, test wings 1/q (a.u.): -1.7749e-02
 q = 0.01571 angstrom^-1
  chi0 head: -7.8672e-07 eV^-1 angstrom^-3
  chi0 wing (100): -3.9517e-05 eV^-1 angstrom^-3
  ALDA head times chi0 head: 2.4440e-04
  eps_M change, ALDA head and wings: -8.4339e-05
  eps_M change, ALDA body: 1.8096e-01
  eps_M change, test head -1/q (a.u.): 1.0333e-04
  eps_M change, test wings 1/q (a.u.): -1.7767e-02
static eps_M, RPA with local fields: 1.3952
static eps_M, ALDA: 1.5761
test energy, 0.5 eV below direct gap: 6.426 eV
eps_M at test energy, RPA: 1.8664
eps_M at test energy, ALDA: 2.7567
denser mesh, RPA eps_M static: 1.3953
denser mesh, RPA eps_M at test energy: 1.8726
alpha needed to bind by 0.5 eV: 14.504 a.u.
alpha where static eps_M diverges: 31.799 a.u.
alpha used (midpoint): 23.152 a.u.
alpha used: 333.4 eV angstrom
static eps_M with -alpha/q^2: 2.4532
bound exciton energy, main mesh: 4.742 eV
binding energy, main mesh: 2.185 eV
small set, pole from alpha A = 1: 4.82654 eV
small set, pole from diagonalization: 4.82654 eV
small set, states below direct gap: 1
small set, lowest state at half needed alpha: 7.345 eV
ALDA largest eigenvalue at test energy (binds at 1): 0.2520
ALDA enlargement needed to bind by 0.5 eV: 1.66
checks complete
```
